# Simulating pore growth by random-walking holes with a finite collection length: verification in Python

```python
"""Pore growth by random-walking holes with collection length L.
Result under test: frozen porosity P(y) falls as A*y**(-alpha) at shallow
depth and levels off at P_inf(L); the crossover depth is
y_cross = (A/P_inf)**(1/alpha), expected to grow in proportion to L.
Lattice: y = depth in sites (row 0 is electrolyte), x = periodic column.
A hole starts where a straight descent first comes within L of a pore, walks
without bias, and removes the first silicon site that shares an edge with a pore.
reach = L in sites; reach None means L infinite (uniform start at tip plane).
"""
import math
import random
from bisect import bisect_right
import numpy as np
from scipy import constants as const
from scipy.stats import chi2


def side_exit(r):
    """Probability of leaving a square of half-width r at each site of one side."""
    p = np.arange(1, 2 * r)
    decay = np.arccosh(2 - np.cos(p * np.pi / (2 * r)))
    weight = np.sin(p * np.pi / 2) / np.cosh(decay * r)
    return weight @ np.sin(np.outer(p, p) * np.pi / (2 * r)) / (2 * r)


def plane_return(height, width):
    """Sideways displacement on first return to a plane 'height' rows away."""
    k = 2 * np.pi * np.arange(width // 2 + 1) / width
    decay = np.arccosh(np.maximum(1.0, 2 - np.cos(k)))
    return np.fft.irfft(np.exp(-height * decay), width)


def cumulative(prob):
    total = np.cumsum(np.maximum(prob, 0))
    return (total / total[-1]).tolist()


SIDE = [None] + [cumulative(side_exit(r)) for r in range(1, 24)]


class Etch:
    def __init__(self, width, depth, reach, seed):
        assert width & (width - 1) == 0
        self.width, self.depth, self.reach = width, depth, reach
        self.cap = min(24, width // 2 - 1)
        rows = depth + self.cap + 4
        column = np.minimum(np.arange(rows), self.cap).astype(np.uint8)
        # Chebyshev distance to the nearest pore, capped; zero marks a pore
        self.near = np.repeat(column[:, None], width, axis=1)
        self.flat = memoryview(self.near.reshape(-1))
        d = np.abs(np.arange(-self.cap + 1, self.cap))
        self.stencil = np.maximum(d[:, None], d[None, :]).astype(np.uint8)
        self.rnd = random.Random(seed).random
        self.plane = 1
        self.removed = []
        far = max(self.cap, reach or 0)
        self.back = [None] + [cumulative(plane_return(h, width))
                              for h in range(1, far + 1)]
        if reach is not None:
            self.shift = np.arange(-reach, reach + 1)
            self.arc = np.array([math.isqrt(reach**2 - int(s)**2)
                                 for s in self.shift])
            self.launch = np.full(width, reach)

    def hole(self):
        """Walk one hole to the silicon site that it removes."""
        rnd, near, width, plane = self.rnd, self.flat, self.width, self.plane
        mask, back = width - 1, self.back
        x = int(rnd() * width)
        y = plane if self.reach is None else int(self.launch[x])
        while True:
            if y > plane:
                x = (x + bisect_right(back[y - plane], rnd())) & mask
                y = plane
            row = y * width
            here = row + x
            d = near[here]
            if d == 1:
                if (near[here - width] == 0 or near[here + width] == 0
                        or near[row + ((x + 1) & mask)] == 0
                        or near[row + ((x - 1) & mask)] == 0):
                    return x, y
                r = 1
            else:
                r = d - 1
            u = rnd() * 4
            side = int(u)
            off = 0 if r == 1 else bisect_right(SIDE[r], u - side) + 1 - r
            if side == 0:
                x, y = (x + r) & mask, y + off
            elif side == 1:
                x, y = (x - r) & mask, y + off
            elif side == 2:
                x, y = (x + off) & mask, y + r
            else:
                x, y = (x + off) & mask, y - r

    def remove(self, x, y):
        reach_map, width = self.cap - 1, self.width
        y0 = max(0, y - reach_map)
        patch = self.stencil[y0 - y + reach_map:]
        rows = self.near[y0:y + reach_map + 1]
        lo, hi = x - reach_map, x + reach_map + 1
        if lo < 0:
            parts = ((rows[:, :hi], patch[:, -lo:]),
                     (rows[:, width + lo:], patch[:, :-lo]))
        elif hi > width:
            parts = ((rows[:, lo:], patch[:, :width - lo]),
                     (rows[:, :hi - width], patch[:, width - lo:]))
        else:
            parts = ((rows[:, lo:hi], patch),)
        for view, new in parts:
            np.minimum(view, new, out=view)
        if self.reach is not None:
            index = (x + self.shift) % width
            self.launch[index] = np.maximum(self.launch[index], y + self.arc)
        self.plane = max(self.plane, y + 1)
        self.removed.append(y)

    def grow(self):
        while self.plane <= self.depth:
            self.remove(*self.hole())
        return self

    def frozen_depth(self):
        """Rear edge of the zone that received the last tenth of removals."""
        return int(np.percentile(self.removed[-len(self.removed) // 10:], 2))


def absorbed(free, start):
    """Exact arrival probabilities at non-free sites; x periodic, ends reflect."""
    n = free.size
    site = np.arange(n).reshape(free.shape)
    step = np.zeros((n, n))
    for target in (np.roll(site, 1, 1), np.roll(site, -1, 1),
                   np.vstack((site[1:], site[-1:])),
                   np.vstack((site[:1], site[:-1]))):
        step[site.ravel(), target.ravel()] += 0.25
    step[~free.ravel()] = 0
    flow = np.linalg.solve(np.eye(n) - step.T, start.ravel())
    return np.where(free, 0, flow.reshape(free.shape))


# Jump kernels against direct linear solutions of the one-step walk
r = 6
free = np.zeros((2 * r + 1, 2 * r + 1), bool)
free[1:-1, 1:-1] = True
start = np.zeros(free.shape)
start[r, r] = 1
square_error = np.max(np.abs(absorbed(free, start)[0, 1:-1] - side_exit(r)))
free = np.ones((50, 8), bool)
free[0] = False
start = np.zeros(free.shape)
start[3, 0] = 1
plane_error = np.max(np.abs(absorbed(free, start)[0] - plane_return(3, 8)))
assert square_error < 1e-11 and plane_error < 1e-11

# Whole walker against exact capture probabilities on a small branched pore
small = Etch(16, 12, 5, 11)
for spot in ((3, 1), (3, 2), (3, 3), (3, 4), (4, 3), (10, 1)):
    small.remove(*spot)
pore = np.zeros((50, 16), bool)
pore[0] = True
for px, py in ((3, 1), (3, 2), (3, 3), (3, 4), (4, 3), (10, 1)):
    pore[py, px] = True
edge = np.roll(pore, 1, 1) | np.roll(pore, -1, 1)
edge[1:] |= pore[:-1]
edge[:-1] |= pore[1:]
start = np.zeros(pore.shape)
pore_y, pore_x = np.nonzero(pore)
for x in range(16):
    dx = np.minimum((pore_x - x) % 16, (x - pore_x) % 16)
    y = 30
    while np.min(dx**2 + (pore_y - y)**2) > 25:
        y -= 1
    start[y, x] += 1 / 16
exact = absorbed(~pore & ~edge, start)
trials = 20000
count = np.zeros(pore.shape)
for _ in range(trials):
    x, y = small.hole()
    count[y, x] += 1
assert count[exact < 1e-14].sum() == 0
big = exact * trials > 8
expect = np.append(exact[big] * trials, trials * (1 - exact[big].sum()))
seen = np.append(count[big], trials - count[big].sum())
if expect[-1] < 8:
    expect = np.append(expect[:-2], expect[-2:].sum())
    seen = np.append(seen[:-2], seen[-2:].sum())
walker_p = chi2.sf(np.sum((seen - expect)**2 / expect), len(expect) - 1)
assert walker_p > 1e-3


def ripple_rate(L, eps=0.003, modes=5, points=48):
    """Growth rate / front speed of wall eps*cos(x), from the boundary problem."""
    t = 2 * np.pi * np.arange(points) / points
    h, slope = eps * np.cos(t), -eps * np.sin(t)
    norm = np.sqrt(1 + slope**2)
    sx, sz = t - L * slope / norm, h + L / norm

    def inner(x, z):
        val, dx, dz = [z, 0*z + 1], [0*z, 0*z], [0*z + 1, 0*z]
        for n in range(1, modes + 1):
            for sign, grow in ((1, np.exp(n * (z - L))), (-1, np.exp(-n * z))):
                val.append(grow * np.cos(n * x))
                dx.append(-n * grow * np.sin(n * x))
                dz.append(sign * n * grow * np.cos(n * x))
        return np.array(val).T, np.array(dx).T, np.array(dz).T

    wall, wall_x, wall_z = inner(t, h)
    low, low_x, low_z = inner(sx, sz)
    n = np.arange(modes + 1)
    fall = np.exp(-np.outer(sz - L, n))
    up = fall * np.cos(np.outer(sx, n))
    up_x, up_z = -n * fall * np.sin(np.outer(sx, n)), -n * up
    s = slope[:, None]
    matrix = np.vstack((np.hstack((wall, 0 * up)), np.hstack((low, -up)),
                        np.hstack((low_z - s * low_x, -(up_z - s * up_x)))))
    right = np.concatenate((np.zeros(2 * points), np.ones(points)))
    coef = np.linalg.lstsq(matrix, right, rcond=None)[0]
    assert np.max(np.abs(matrix @ coef - right)) < 1e-6
    flux = (wall_z - s * wall_x) @ coef[:wall.shape[1]]
    return 2 * np.mean(flux * np.cos(t)) / eps


ripple = [(L, ripple_rate(L), 1 - math.exp(-L)) for L in (0.3, 1.0, 3.0)]
for L, numeric, formula in ripple:
    assert abs(numeric / formula - 1) < 2e-3

# Fractal reference: infinite L on a wide lattice
ref = Etch(1024, 240, None, 21).grow()
fit_top = min(64, ref.frozen_depth())
assert fit_top > 30
ref_pores = ref.near == 0


def power_law(pores):
    profile = pores.mean(axis=1)
    cuts = np.unique(np.geomspace(4, fit_top + 1, 9).astype(int))
    logs = [(np.mean(np.log(np.arange(a, b))), math.log(profile[a:b].mean()))
            for a, b in zip(cuts[:-1], cuts[1:])]
    slope, offset = np.polyfit(*np.array(logs).T, 1)
    return -slope, math.exp(offset)


alpha, amplitude = power_law(ref_pores)
alpha_se = np.std([power_law(q)[0] for q in np.split(ref_pores, 4, axis=1)],
                  ddof=1) / 2
assert 0.15 < alpha < 0.5

# Finite collection lengths
lengths = [1, 2, 4, 8, 16, 32]
table = {}
for L in lengths:
    run = Etch(512, 160 + 8 * L, L, 100 + L).grow()
    first, last = 3 * L + 10, run.frozen_depth()
    assert last > first + 30
    pores = run.near[first:last + 1] == 0
    P = pores.mean()
    se = pores.mean(0).reshape(8, 64).mean(1).std(ddof=1) / math.sqrt(8)
    half = len(pores) // 2
    shallow, deep = pores[:half], pores[half:]
    change = (deep.mean(0) - shallow.mean(0)).reshape(8, 64).mean(1)
    change_se = change.std(ddof=1) / math.sqrt(8)
    assert abs(change.mean()) < 5 * change_se + 0.01
    ratio = deep.mean() / shallow.mean()
    if L <= 8:
        assert abs(ratio - 1) < 0.08
    power = np.abs(np.fft.fft(pores - P, axis=1))**2
    corr = np.fft.ifft(power.mean(0)).real / 512
    j = int(np.argmax(corr <= 0))
    radius = j - 1 + corr[j - 1] / (corr[j - 1] - corr[j])
    profile = (run.near == 0).mean(1)
    excess = np.sum(profile[1:first] - P)
    wall = (1 - P) / np.mean(pores & ~np.roll(pores, -1, axis=1))
    table[L] = dict(P=P, se=se, ratio=ratio, radius=radius, first=first,
                    last=last, cross=(amplitude / P)**(1 / alpha),
                    volume=excess * (1 - alpha) / (alpha * P),
                    wall=wall, early=profile[4:17].mean())

fit_L = [4, 8, 16, 32]
plateau_P = [table[L]["P"] for L in fit_L]
assert np.all(np.diff(plateau_P) < 0)
beta = -np.polyfit(np.log(fit_L), np.log(plateau_P), 1)[0]
cross_power = np.polyfit(np.log(fit_L),
                         np.log([table[L]["cross"] for L in fit_L]), 1)[0]
# statistical errors of both exponents and small-L lattice effects set the range
assert 0.55 < cross_power < 1.5
assert table[32]["volume"] > 2.5 * table[4]["volume"]
assert table[32]["radius"] > 1.5 * table[4]["radius"]
early_ratio = table[32]["early"] / ref_pores[4:17].mean()
assert abs(early_ratio - 1) < 0.12

# L = 1 against the separate column-height rule of ballistic deposition
rnd = random.Random(5).random
height, half_time = [0] * 512, 512 * 200
for drop in range(2 * half_time):
    x = int(rnd() * 512)
    height[x] = max(height[x - 1], height[x] + 1, height[(x + 1) % 512])
    if drop == half_time - 1:
        middle = np.mean(height)
ballistic = half_time / 512 / (np.mean(height) - middle)
assert abs(table[1]["P"] / ballistic - 1) < 0.04

# A narrow periodic strip gives a plateau even though L is infinite
strip = Etch(32, 2000, None, 31).grow().near == 0
strip_low, strip_high = strip[200:1000].mean(), strip[1000:1800].mean()
assert abs(strip_high / strip_low - 1) < 0.15

# Example: section of heavily doped p-type silicon in HF, rough inputs
e, hbar, m0 = const.e, const.hbar, const.m_e
cell = const.physical_constants["lattice parameter of silicon"][0]
site, atoms = cell / 2, 8 / cell**3
T, doping, bending, current = 300.0, 1e25, 0.3, 500.0
mobility, mass, dos_mass, eps_r = 70e-4, 0.3 * m0, 0.8 * m0, 11.7
ex = table[32]
L_m, kT = 32 * site, const.k * T
speed = current / (2 * e * atoms * ex["P"])
cross_m = ex["cross"] * site
depletion = math.sqrt(2 * eps_r * const.epsilon_0 * bending / (e * doping))
field = 2 * bending / depletion
thermal_field = kT / (e * L_m)
tunnel = math.exp(-math.sqrt(2 * mass * e * bending) * depletion / hbar)
boltzmann = math.exp(-e * bending / kT)
free_path = mobility * mass / e * math.sqrt(3 * kT / mass)
valence_density = 2 * (dos_mass * kT / (2 * math.pi * hbar**2))**1.5
confinement = (math.pi * hbar / (ex["wall"] * site))**2 / (2 * mass) / e
interval = 2 * e / (current * L_m**2)
transit = L_m**2 / (2 * mobility * kT / e)
assert transit < 1e-3 * interval

print(f"Kernel errors: square {square_error:.1e}, plane {plane_error:.1e}")
print(f"Walker chi-square p-value, {trials} holes: {walker_p:.3f}")
for L, numeric, formula in ripple:
    print(f"kL={L:.1f}: sigma/(v k) solved {numeric:.5f}, formula {formula:.5f}")
print(f"Infinite L, width 1024: fit rows 4 to {fit_top}")
print(f"alpha = {alpha:.3f} +- {alpha_se:.3f}, A = {amplitude:.3f}")
print("Finite L, width 512; lengths in sites, porosity as fraction")
for L in lengths:
    q = table[L]
    print(f"L={L}: rows {q['first']}-{q['last']}, P_inf={q['P']:.4f}"
          f" +- {q['se']:.4f}, deep/shallow={q['ratio']:.3f}")
for L in fit_L:
    q = table[L]
    print(f"L={L}: y_cross={q['cross']:.1f}, y_cross/L={q['cross']/L:.2f},"
          f" from excess={q['volume']:.1f}, corr. zero={q['radius']:.2f}")
print(f"Plateau exponent beta (L=4..32): {beta:.3f}")
print(f"Power of L in y_cross: {cross_power:.3f}")
print(f"Rows 4-16 porosity, L=32 / infinite L: {early_ratio:.3f}")
print(f"Ballistic porosity: {ballistic:.4f}; L=1: {table[1]['P']:.4f}")
print(f"Strip width 32, L infinite: P rows 200-999 {strip_low:.4f},"
      f" 1000-1799 {strip_high:.4f}")
print(f"Input: T {T:.0f} K, doping {doping*1e-6:.1e} cm^-3,"
      f" current {current/10:.0f} mA/cm2")
print(f"Input: bending {bending:.1f} V, mobility {mobility*1e4:.0f} cm2/Vs,"
      f" relative permittivity {eps_r:.1f}")
print(f"Input masses / m_e: transport {mass/m0:.1f}, states {dos_mass/m0:.1f}")
print(f"Site edge {site*1e9:.4f} nm; L = 32 sites = {L_m*1e9:.2f} nm")
print(f"Silicon atom density {atoms*1e-6:.3e} cm^-3")
print(f"Example porosity {100*ex['P']:.1f} percent")
print(f"Example crossover depth {cross_m*1e9:.1f} nm")
print(f"Front speed {speed*1e9:.1f} nm/s")
print(f"Crossover depth / plateau front speed {cross_m/speed:.3f} s")
print(f"Depletion width {depletion*1e9:.2f} nm")
print(f"Peak depletion field {field*1e-8:.3f} MV/cm")
print(f"Field with drift equal to diffusion over L"
      f" {thermal_field*1e-8:.4f} MV/cm")
print(f"Barrier factors: tunnelling {tunnel:.2e}, thermal {boltzmann:.2e}")
print(f"Hole mean free path {free_path*1e9:.2f} nm")
print(f"Doping / valence-band state density {doping/valence_density:.2f}")
print(f"Mean silicon wall chord {ex['wall']*site*1e9:.2f} nm")
print(f"Hole confinement energy in that wall {confinement:.3f} eV")
print(f"Hole arrival interval per L*L area {interval*1e6:.2f} us")
print(f"Hole diffusion time over L {transit*1e12:.3f} ps")
print("success")
```

Running it gives:

```
Kernel errors: square 4.9e-17, plane 5.8e-16
Walker chi-square p-value, 20000 holes: 0.739
kL=0.3: sigma/(v k) solved 0.25918, formula 0.25918
kL=1.0: sigma/(v k) solved 0.63212, formula 0.63212
kL=3.0: sigma/(v k) solved 0.95021, formula 0.95021
Infinite L, width 1024: fit rows 4 to 64
alpha = 0.253 +- 0.025, A = 0.311
Finite L, width 512; lengths in sites, porosity as fraction
L=1: rows 13-133, P_inf=0.4890 +- 0.0031, deep/shallow=1.002
L=2: rows 16-136, P_inf=0.3406 +- 0.0036, deep/shallow=0.995
L=4: rows 22-141, P_inf=0.2475 +- 0.0025, deep/shallow=1.013
L=8: rows 34-165, P_inf=0.1918 +- 0.0060, deep/shallow=1.036
L=16: rows 58-213, P_inf=0.1540 +- 0.0073, deep/shallow=0.998
L=32: rows 106-285, P_inf=0.1194 +- 0.0143, deep/shallow=0.924
L=4: y_cross=2.5, y_cross/L=0.62, from excess=6.0, corr. zero=3.66
L=8: y_cross=6.7, y_cross/L=0.84, from excess=12.0, corr. zero=5.87
L=16: y_cross=16.1, y_cross/L=1.00, from excess=10.6, corr. zero=10.84
L=32: y_cross=43.8, y_cross/L=1.37, from excess=49.7, corr. zero=20.66
Plateau exponent beta (L=4..32): 0.347
Power of L in y_cross: 1.371
Rows 4-16 porosity, L=32 / infinite L: 1.069
Ballistic porosity: 0.4729; L=1: 0.4890
Strip width 32, L infinite: P rows 200-999 0.1629, 1000-1799 0.1621
Input: T 300 K, doping 1.0e+19 cm^-3, current 50 mA/cm2
Input: bending 0.3 V, mobility 70 cm2/Vs, relative permittivity 11.7
Input masses / m_e: transport 0.3, states 0.8
Site edge 0.2716 nm; L = 32 sites = 8.69 nm
Silicon atom density 4.994e+22 cm^-3
Example porosity 11.9 percent
Example crossover depth 11.9 nm
Front speed 261.7 nm/s
Crossover depth / plateau front speed 0.045 s
Depletion width 6.23 nm
Peak depletion field 0.963 MV/cm
Field with drift equal to diffusion over L 0.0298 MV/cm
Barrier factors: tunnelling 6.96e-05, thermal 9.12e-06
Hole mean free path 2.55 nm
Doping / valence-band state density 0.56
Mean silicon wall chord 4.39 nm
Hole confinement energy in that wall 0.065 eV
Hole arrival interval per L*L area 8.49 us
Hole diffusion time over L 0.209 ps
success
```
